# Flexoelectric normal polarization at a 180-degree ferroelectric wall: test program

```python
"""Normal polarization induced by flexoelectricity at a 180-degree wall.

Result under test, for Pz = P0*tanh(x/w) and uniform normal stiffness A:
    Px = K*P0**2/(A*w) * sech(x/w)**2 * tanh(x/w)
    K = 2*f1*q1z/C11 - f5*q5/C55
x is the wall normal and z the polar axis. e1, e2, e3 are normal strains and
e5 = 2*exz. C: elastic stiffness; q: electrostriction at fixed strain;
Q: electrostriction at zero stress; f: flexocoupling (energy -f*P*de/dx).
If A varies as A_inf - B*sech**2, that expression replaces A.
Internal units: nm, V, C/m2, GPa; these are mutually consistent.
Hence 1 unit of inverse susceptibility is 1e9 m/F, and 1 unit of
polarization-gradient coefficient is 1e-9 J m3/C2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Round model inputs, in the rough regime of a uniaxial tungsten bronze.
C = np.array([[240., 80., 60.], [80., 240., 60.], [60., 60., 140.]])
C55 = 70.0
Qz = np.array([-0.02, -0.02, 0.08])
Qx = np.array([0.02, -0.01, -0.01])
Q5 = 0.04
a_z, b_free = -0.10, 1.6
a_n, kappa = 0.22, 1.0
G_z, G_x = 0.40, 0.20
f1, f5 = 3.0, 0.5
eps_background = 7.0
temperature = 300.0
lattice_period = 1.2

qz, qx, q5 = C @ Qz, C @ Qx, C55 * Q5
b_strain = b_free + 2 * qz @ Qz
P0 = np.sqrt(-a_z / b_free)
bulk_strain = Qz * P0**2
b_wall = b_strain - 2 * qz[0]**2 / C[0, 0]
w = np.sqrt(2 * G_z / (b_wall * P0**2))
eps0 = const.epsilon_0 * 1e9
inverse_background = 1 / (eps0 * eps_background)


def local_energy(pz, px, strains, e5, kap, inv_eps):
    """Energy density without gradients; inv_eps adds the Dx=0 field energy."""
    energy = a_z*pz**2/2 + b_strain*pz**4/4 + a_n*px**2/2
    energy += kap*px**2*pz**2/2 + inv_eps*px**2/2
    energy += C55*e5**2/2 - q5*e5*px*pz
    for i in range(3):
        energy -= strains[i] * (float(qz[i])*pz**2 + float(qx[i])*px**2)
        for j in range(3):
            energy += float(C[i, j])*strains[i]*strains[j]/2
    return energy


def solve_wall(flex1, flex5, grad_x=0.0, kap=kappa, inv_eps=0.0,
               n_half=800, orientation=1):
    """Stationary point of the discretized energy in Pz, Px, e1 and e5."""
    x = np.linspace(-8*w, 8*w, 2*n_half + 1)
    n, h = len(x), x[1] - x[0]
    v = sp.symbols("v0:8")
    left, right = v[:4], v[4:]
    cell = 0
    for node in (left, right):
        strains = (node[2], float(bulk_strain[1]), float(bulk_strain[2]))
        cell += local_energy(node[0], node[1], strains, node[3],
                             float(kap), float(inv_eps)) / 2
    slope = [(right[i] - left[i]) / float(h) for i in range(4)]
    cell += G_z*slope[0]**2/2 + grad_x*slope[1]**2/2
    cell -= flex1*(left[1] + right[1])/2*slope[2]
    cell -= flex5*(left[0] + right[0])/2*slope[3]
    cell *= float(h)
    first = [sp.diff(cell, s) for s in v]
    second = [sp.diff(g, s) for g in first for s in v]
    first_fn = sp.lambdify(v, first, "numpy")
    second_fn = sp.lambdify(v, second, "numpy")

    fields = np.zeros((n, 4))
    fields[:, 0] = orientation*P0*np.tanh(x/(1.1*w))
    fields[0, 0], fields[-1, 0] = -orientation*P0, orientation*P0
    fields[n_half, 0] = 0.0
    fields[:, 2] = bulk_strain[0]
    free = np.ones((n, 4), dtype=bool)
    free[[0, -1]] = False
    free[n_half, 0] = False  # fixes the position of the wall
    free_index = np.flatnonzero(free.ravel())
    index = np.arange(4*n).reshape(n, 4)
    cells = np.hstack([index[:-1], index[1:]]).T
    rows = np.repeat(cells, 8, axis=0).ravel()
    cols = np.tile(cells, (8, 1)).ravel()
    for _ in range(30):
        args = np.hstack([fields[:-1], fields[1:]]).T
        g = np.array([np.broadcast_to(t, (n-1,)) for t in first_fn(*args)])
        hess = np.array([np.broadcast_to(t, (n-1,))
                         for t in second_fn(*args)])
        residual = np.bincount(cells.ravel(), weights=g.ravel(),
                               minlength=4*n)
        matrix = coo_matrix((hess.ravel(), (rows, cols)),
                            shape=(4*n, 4*n)).tocsr()
        matrix = matrix[free_index][:, free_index].tocsc()
        step = spsolve(matrix, -residual[free_index])
        flat = fields.ravel().copy()
        flat[free_index] += step
        fields = flat.reshape(n, 4)
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    return x, fields


def stiffness(kap):
    """Far-field normal stiffness and its reduction at the wall centre."""
    far = a_n + kap*P0**2 - 2*qx @ bulk_strain - q5**2*P0**2/C55
    dip = P0**2*(kap - 2*qx[0]*qz[0]/C[0, 0] - q5**2/C55)
    return far, dip


def predicted_px(x, coupling, far, dip=0.0):
    sech2 = 1/np.cosh(x/w)**2
    return coupling*P0**2/w*sech2*np.tanh(x/w)/(far - dip*sech2)


def relative_error(actual, expected):
    return np.max(np.abs(actual - expected))/np.max(np.abs(expected))


# Bulk domain: direct minimization with all normal strains free.
bulk = minimize(lambda y: 1000*local_energy(y[0], 0.0, y[1:]/100, 0.0,
                                            kappa, 0.0),
                [0.2, 0.0, 0.0, 0.0], method="BFGS", options={"gtol": 1e-7})
assert abs(bulk.x[0]/P0 - 1) < 1e-4
assert np.max(np.abs(bulk.x[1:]/100 - bulk_strain)) < 1e-6

K_strain = 2*f1*qz[0]/C[0, 0]
K_shear = -f5*q5/C55
K = K_strain + K_shear
A_far, A_dip = stiffness(kappa)
assert A_far > 0 and A_far - A_dip > 0

# Weak flexocoupling isolates linear response. Mesh error is of order 1e-4.
weak = 1e-3
kappa_uniform = 2*qx[0]*qz[0]/C[0, 0] + q5**2/C55
A_uniform = stiffness(kappa_uniform)[0]
x, uniform = solve_wall(weak*f1, weak*f5, kap=kappa_uniform)
error_uniform = relative_error(uniform[:, 1]/weak,
                               predicted_px(x, K, A_uniform))
assert error_uniform < 1e-3
error_tanh = relative_error(uniform[:, 0], P0*np.tanh(x/w))
assert error_tanh < 1e-3
excess = -qz[0]/C[0, 0]*P0**2
assert relative_error(uniform[:, 2] - bulk_strain[0],
                      excess/np.cosh(x/w)**2) < 1e-3
strain_gradient = np.gradient(uniform[:, 2], x)
gradient_peak = 2*abs(excess)/w*2/(3*np.sqrt(3))
assert abs(np.max(np.abs(strain_gradient))/gradient_peak - 1) < 1e-3
assert np.max(np.abs(uniform[:, 1] + uniform[::-1, 1])) < 1e-3*np.max(
    np.abs(uniform[:, 1]))
x_peak = w*np.arctanh(1/np.sqrt(3))
numerical_peak_x = abs(x[np.argmax(np.abs(uniform[:, 1]))])
assert abs(numerical_peak_x - x_peak) < 1.1*(x[1] - x[0])

# Each flexoelectric route separately, then reversal of both domains.
_, only_strain = solve_wall(weak*f1, 0.0, kap=kappa_uniform)
_, only_shear = solve_wall(0.0, weak*f5, kap=kappa_uniform)
assert relative_error(only_strain[:, 1]/weak,
                      predicted_px(x, K_strain, A_uniform)) < 1e-3
assert relative_error(only_shear[:, 1]/weak,
                      predicted_px(x, K_shear, A_uniform)) < 1e-3
_, reversed_wall = solve_wall(weak*f1, weak*f5, kap=kappa_uniform,
                              orientation=-1)
assert relative_error(reversed_wall[:, 1], uniform[:, 1]) < 1e-5

# The example's actual biquadratic coupling makes the stiffness vary.
_, varying = solve_wall(weak*f1, weak*f5)
varying_formula = predicted_px(x, K, A_far, A_dip)
error_varying = relative_error(varying[:, 1]/weak, varying_formula)
assert error_varying < 1e-3

# Full flexocoupling with the neglected energies restored in turn.
net_gradient = G_x - f1**2/C[0, 0]
assert net_gradient > 0
_, with_gradient = solve_wall(f1, f5, grad_x=G_x)
_, insulated = solve_wall(f1, f5, grad_x=G_x, inv_eps=inverse_background)
_, coarse = solve_wall(f1, f5, grad_x=G_x, inv_eps=inverse_background,
                       n_half=400)
ideal = predicted_px(x, K, A_far)
ideal_peak = abs(K)*P0**2/(A_far*w)*2/(3*np.sqrt(3))
varying_peak = np.max(np.abs(varying_formula))
gradient_case_peak = np.max(np.abs(with_gradient[:, 1]))
insulated_peak = np.max(np.abs(insulated[:, 1]))
mesh_shift = abs(np.max(np.abs(coarse[:, 1]))/insulated_peak - 1)
assert gradient_case_peak < varying_peak
assert mesh_shift < 2e-3
shape_error = relative_error(insulated[:, 1]/insulated_peak,
                             ideal/np.max(np.abs(ideal)))
assert shape_error < 0.03
insulated_formula = ideal_peak*A_far/(A_far + inverse_background)
assert abs(insulated_peak/insulated_formula - 1) < 0.03

# Electrostatic potential at the wall centre, relative to a distant domain.
half = len(x)//2 + 1
potential = np.trapezoid(insulated[:half, 1], x[:half]) \
    * inverse_background if hasattr(np, "trapezoid") else \
    np.trapz(insulated[:half, 1], x[:half])*inverse_background
potential_formula = -K*P0**2/2/(1 + A_far/inverse_background)
assert abs(potential/potential_formula - 1) < 0.02

# Screening strength at which the field penalty equals the normal stiffness,
# for a single mode of wavenumber 1/w. The carrier density assumes
# nondegenerate (Boltzmann) carriers. At 300 K a band with the free-electron
# mass is degenerate at this density and needs about 2e21 cm^-3 instead.
thermal_voltage = const.k*temperature/const.e
screening = (1/A_far - 1/inverse_background)/w**2
carrier_density = screening*1e9*thermal_voltage/const.e*1e-6
m = 400
theta = 2*np.pi*np.arange(m)/m
dx = 2*np.pi*w/m
laplacian = (np.roll(np.eye(m), 1, axis=1) + np.roll(np.eye(m), -1, axis=1)
             - 2*np.eye(m))/dx**2
phi = np.linalg.solve(laplacian/inverse_background - screening*np.eye(m),
                      np.cos(theta)/w)
field = -(np.roll(phi, -1) - np.roll(phi, 1))/(2*dx)
assert abs(-field[m//4]/A_far - 1) < 1e-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Inputs: round model values, rough tungsten-bronze regime")
print("C11, C12, C13, C33, C55 =", C[0, 0], C[0, 1], C[0, 2], C[2, 2],
      C55, "GPa")
print("Q1z, Q2z, Q3z =", *Qz, "m4/C2")
print("Q1x, Q2x, Q3x, Q5 =", *Qx, Q5, "m4/C2")
print("az, an =", a_z, a_n, "1e9 m/F")
print("b at zero stress, kappa =", b_free, kappa, "1e9 J m5/C4")
print("Gz, Gx =", G_z, G_x, "1e-9 J m3/C2")
print("f1, f5 =", f1, f5, "V")
show("Background relative permittivity", eps_background)
show("Temperature", temperature, "K")
print("Derived wall and coupling")
print("q1z, q2z, q3z =", *np.round(qz, 4), "1e9 J m/C2")
print("q1x, q2x, q3x, q5 =", *np.round(qx, 4), round(q5, 4),
      "1e9 J m/C2")
show("b at fixed strain", b_strain, "1e9 J m5/C4")
show("b effective in wall", b_wall, "1e9 J m5/C4", 5)
show("P0", P0*100, "uC/cm2")
show("w", w, "nm")
print("Domain strains e1, e2, e3 =", *np.round(bulk_strain*100, 4), "%")
show("Excess e1 at wall centre", excess*100, "%")
show("Peak strain gradient", gradient_peak*1e9, "1/m")
show("K from strain gradient", K_strain, "V m4/C2")
show("K from converse shear", K_shear, "V m4/C2")
show("K total", K, "V m4/C2")
show("Far normal stiffness A_inf", A_far, "1e9 m/F")
show("Stiffness reduction B", A_dip, "1e9 m/F")
show("B/A_inf", A_dip/A_far)
show("Normal susceptibility / eps0", 1/(A_far*eps0))
show("Signed profile prefactor", K*P0**2/(A_far*w)*100, "uC/cm2")
show("Extremum distance from centre", x_peak, "nm")
print("Peak absolute normal polarization")
show("Ideal, uniform A_inf", ideal_peak*100, "uC/cm2")
show("Ideal / P0", ideal_peak/P0*100, "%")
show("Varying stiffness", varying_peak*100, "uC/cm2")
show("Also normal gradient, full f", gradient_case_peak*100, "uC/cm2")
show("Also depolarization", insulated_peak*100, "uC/cm2")
show("Ideal / depolarized peak", ideal_peak/insulated_peak)
print("Neglected effects and numerical errors")
show("Net normal gradient coefficient", net_gradient, "1e-9 J m3/C2")
show("Normal correlation length / w", np.sqrt(net_gradient/A_far)/w)
show("Bare field of ideal peak", ideal_peak*inverse_background*10, "MV/cm")
show("Actual depolarizing field peak", insulated_peak*inverse_background*10,
     "MV/cm")
show("Potential at centre, numerical", potential*1000, "mV")
show("Potential at centre, formula", potential_formula*1000, "mV")
show("Thermal voltage", thermal_voltage*1000, "mV")
show("Carrier density for equal stiffness, if nondegenerate", carrier_density, "cm^-3", 2)
show("Rough lattice period / 2w", lattice_period/(2*w), digits=2)
show("Depolarized shape deviation", shape_error*100, "% of peak", 2)
show("Mesh-halving shift", mesh_shift*100, "%", 2)
show("Uniform-stiffness formula error", error_uniform*100, "%", 2)
show("Varying-stiffness formula error", error_varying*100, "%", 2)
show("tanh profile error", error_tanh*100, "%", 2)
print("every check passed")
```

Printed output:

```
Inputs: round model values, rough tungsten-bronze regime
C11, C12, C13, C33, C55 = 240.0 80.0 60.0 140.0 70.0 GPa
Q1z, Q2z, Q3z = -0.02 -0.02 0.08 m4/C2
Q1x, Q2x, Q3x, Q5 = 0.02 -0.01 -0.01 0.04 m4/C2
az, an = -0.1 0.22 1e9 m/F
b at zero stress, kappa = 1.6 1.0 1e9 J m5/C4
Gz, Gx = 0.4 0.2 1e-9 J m3/C2
f1, f5 = 3.0 0.5 V
Background relative permittivity: 7
Temperature: 300 K
Derived wall and coupling
q1z, q2z, q3z = -1.6 -1.6 8.8 1e9 J m/C2
q1x, q2x, q3x, q5 = 3.4 -1.4 -0.8 2.8 1e9 J m/C2
b at fixed strain: 3.136 1e9 J m5/C4
b effective in wall: 3.1147 1e9 J m5/C4
P0: 25 uC/cm2
w: 2.027 nm
Domain strains e1, e2, e3 = -0.125 -0.125 0.5 %
Excess e1 at wall centre: 0.04167 %
Peak strain gradient: 1.582e+05 1/m
K from strain gradient: -0.04 V m4/C2
K from converse shear: -0.02 V m4/C2
K total: -0.06 V m4/C2
Far normal stiffness A_inf: 0.2885 1e9 m/F
Stiffness reduction B: 0.05833 1e9 m/F
B/A_inf: 0.2022
Normal susceptibility / eps0: 391.5
Signed profile prefactor: -0.6412 uC/cm2
Extremum distance from centre: 1.335 nm
Peak absolute normal polarization
Ideal, uniform A_inf: 0.2468 uC/cm2
Ideal / P0: 0.9872 %
Varying stiffness: 0.2864 uC/cm2
Also normal gradient, full f: 0.1893 uC/cm2
Also depolarization: 0.004323 uC/cm2
Ideal / depolarized peak: 57.09
Neglected effects and numerical errors
Net normal gradient coefficient: 0.1625 1e-9 J m3/C2
Normal correlation length / w: 0.3702
Bare field of ideal peak: 0.3982 MV/cm
Actual depolarizing field peak: 0.006975 MV/cm
Potential at centre, numerical: 1.836 mV
Potential at centre, formula: 1.842 mV
Thermal voltage: 25.85 mV
Carrier density for equal stiffness, if nondegenerate: 1.3e+20 cm^-3
Rough lattice period / 2w: 0.3
Depolarized shape deviation: 0.19 % of peak
Mesh-halving shift: 0.012 %
Uniform-stiffness formula error: 0.0047 %
Varying-stiffness formula error: 0.005 %
tanh profile error: 0.00056 %
every check passed
```
